# Setting the Disagreement Threshold for Learned Oxygen-Migration Barriers: verification in Python

```python
"""Active learning of an oxygen-migration potential, with a held-out stop rule.
Result under test: a committee of perturbed linear fits samples the posterior;
its disagreement s, scaled by alpha, selects images on migration bands; learning
stops when n independent reference barriers all agree within TOL.  With K looks,
n >= ln(delta/K)/ln(1-eps) bounds the chance of accepting a model that fails on
more than a fraction eps of environments by delta.
Axes: x = hop direction, u = line joining the bottleneck cations, w = third axis.
Energies in eV, lengths in angstrom.  cat, oxy = fixed neighbour positions.
The reference is a model surface, not an electronic-structure calculation.
"""
import numpy as np
from types import SimpleNamespace
from scipy.optimize import minimize
from scipy.constants import k as k_J, e as q_e, hbar, atomic_mass

A_LAT, DISORDER = 5.1, 0.015
MORSE_D, MORSE_A, MORSE_R = 3.0, 1.6, 2.0
REP_E, REP_R, REP_L = 0.50, 2.85, 0.35
EMBED, EMBED_L = 0.5, 0.5
SIG_E, SIG_F, PRIOR = 0.002, 0.02, 5.0
MEMBERS, TOL, THRESH = 16, 0.020, 0.005
EPS, DELTA, LOOKS = 0.10, 0.05, 8
N_START, SPREAD = 3, 0.05
MIN_BATCH, MAX_BATCH = 2, 5
BOX = np.array([1.6, 0.30, 0.60])
NPOW, LAM = 7, 1.2


def lattice():
    """Fluorite neighbours of the hop midpoint, the two hop sites left out."""
    cat, oxy = [], []
    for i in range(-6, 7):
        for j in range(-6, 7):
            for l in range(-6, 7):
                p = A_LAT / 4 * np.array([i, (j - l) / 2**0.5, (j + l) / 2**0.5])
                if np.linalg.norm(p) > 5.5:
                    continue
                if i % 2 == 0 and j % 2 and l % 2 and (i + j + l) % 4 == 0:
                    cat.append(p)
                if i % 2 and j % 2 == 0 and l % 2 == 0:
                    if not (abs(i) == 1 and j == 0 and l == 0):
                        oxy.append(p)
    return np.array(cat), np.array(oxy)


CAT, OXY = lattice()


def environments(rng, n):
    return (CAT + rng.normal(0, DISORDER, (n,) + CAT.shape),
            OXY + rng.normal(0, DISORDER, (n,) + OXY.shape))


def reference(X, cat, oxy, split=False):
    """Energy and gradient; X has shape (environment, image, 3)."""
    dm = X[:, :, None] - cat[:, None]
    do = X[:, :, None] - oxy[:, None]
    rm, ro = np.linalg.norm(dm, axis=-1), np.linalg.norm(do, axis=-1)
    b = np.exp(-MORSE_A * (rm - MORSE_R))
    rho = np.exp(-(rm - MORSE_R) / EMBED_L)
    root = np.sqrt(rho.sum(-1))
    rep = REP_E * np.exp(-(ro - REP_R) / REP_L)
    E = (MORSE_D * (b * b - 2 * b)).sum(-1) + rep.sum(-1) - EMBED * root
    slope = -2 * MORSE_A * MORSE_D * (b * b - b)
    slope = slope + EMBED * rho / (2 * EMBED_L * root[..., None])
    fm = (slope / rm)[..., None] * dm
    fo = (-rep / REP_L / ro)[..., None] * do
    if split:
        return E, fm, fo
    return E, fm.sum(2) + fo.sum(2)


def power_sums(X, atoms):
    d = X[:, :, None] - atoms[:, None]
    r = np.linalg.norm(d, axis=-1)
    q = np.exp(-(r - 2.0) / LAM)
    P = np.cumprod(np.repeat(q[..., None], NPOW, axis=-1), axis=-1)
    grad = np.matmul(np.swapaxes(P, -1, -2), d / r[..., None])
    return P.sum(2), -grad * (np.arange(1, NPOW + 1) / LAM)[:, None]


def features(X, cat, oxy):
    S, dS = power_sums(X, cat)
    T, dT = power_sums(X, oxy)
    a, b = S[..., 1], S[..., 2]
    da, db = dS[..., 1, :], dS[..., 2, :]
    a1, b1 = a[..., None], b[..., None]
    prod = np.stack([a * a, a * b, b * b], -1) / 10
    dprod = np.stack([2 * a1 * da, a1 * db + b1 * da, 2 * b1 * db], -2) / 10
    one = np.ones(a.shape + (1,))
    F = np.concatenate([one, S, T, prod], -1)
    G = np.concatenate([np.zeros(a.shape + (1, 3)), dS, dT, dprod], -2)
    return F, G


def surrogate(w):
    def potential(X, cat, oxy):
        F, G = features(X, cat, oxy)
        return F @ w, np.matmul(w, G)
    return potential


def capped(step):
    size = np.linalg.norm(step, axis=-1, keepdims=True)
    return step * np.minimum(1, 0.1 / np.maximum(size, 1e-12))


def relax_band(pot, cat, oxy, images=9, steps=60):
    X = np.zeros((len(cat), images, 3))
    X[..., 0] = A_LAT / 4 * np.linspace(-1, 1, images)
    for _ in range(steps):
        X = np.clip(X + capped(-0.012 * pot(X, cat, oxy)[1]), -BOX, BOX)
        seg = np.linalg.norm(np.diff(X, axis=1), axis=-1) + 1e-9
        for i in range(len(X)):
            s = np.concatenate([[0.0], np.cumsum(seg[i])])
            even = np.linspace(0, s[-1], images)
            X[i] = np.stack([np.interp(even, s, X[i, :, c]) for c in range(3)], -1)
    return X


def local_expansion(pot, X, cat, oxy, h=1e-3):
    shifts = np.concatenate([np.zeros((1, 3)), h * np.eye(3), -h * np.eye(3)])
    E, g = pot(X[:, None] + shifts, cat, oxy)
    H = (g[:, 1:4] - g[:, 4:7]) / (2 * h)
    return E[:, 0], g[:, 0], (H + np.swapaxes(H, 1, 2)) / 2


def follow(pot, X, cat, oxy, order):
    """Stationary point with 'order' negative Hessian eigenvalues (0 or 1)."""
    for _ in range(25):
        E, g, H = local_expansion(pot, X, cat, oxy)
        lam, V = np.linalg.eigh(H)
        stiff = np.maximum(abs(lam), 0.3)
        if order:
            stiff[:, 0] *= -1
        modes = np.einsum('nij,ni->nj', V, g) / stiff
        X = np.clip(X - capped(np.einsum('nij,nj->ni', V, modes)), -BOX, BOX)
    E, g, H = local_expansion(pot, X, cat, oxy)
    lam = np.linalg.eigvalsh(H)
    ok = (np.linalg.norm(g, axis=1) < 1e-5) & ((lam < 0).sum(1) == order)
    return X, E, H, ok


def search(pot, cat, oxy):
    band = relax_band(pot, cat, oxy)
    E = pot(band, cat, oxy)[0]
    top = 1 + np.argmax(E[:, 1:-1], axis=1)
    xs, es, hs, oks = follow(pot, band[np.arange(len(band)), top], cat, oxy, 1)
    xm, em, hm, okm = follow(pot, band[:, 0], cat, oxy, 0)
    return SimpleNamespace(barrier=es - em, ok=oks & okm, xs=xs, xm=xm, hs=hs, hm=hm)


def label(X, cat, oxy, rng):
    """Noisy reference energies and gradients, divided by their noise widths."""
    F, G = features(X[:, None], cat, oxy)
    E, g = reference(X[:, None], cat, oxy)
    rows = np.swapaxes(G[:, 0], 1, 2).reshape(-1, F.shape[-1])
    Phi = np.concatenate([F[:, 0] / SIG_E, rows / SIG_F])
    y = np.concatenate([E[:, 0] / SIG_E, g[:, 0].reshape(-1) / SIG_F])
    return Phi, y + rng.normal(size=len(y))


def starting_data(rng):
    """A few calculations scattered narrowly about one end site."""
    env = environments(rng, N_START)
    X = np.array([-1.0, 0, 0]) + rng.normal(0, SPREAD, (N_START, 3))
    return label(X, *env, rng)


def with_prior(Phi):
    return np.vstack([Phi, np.eye(Phi.shape[1]) / PRIOR])


def fit(Phi, y, rng, members=MEMBERS):
    target = np.concatenate([y, np.zeros(Phi.shape[1])])
    noise = rng.normal(size=(len(target), members))
    rhs = np.column_stack([target, target[:, None] + noise])
    W = np.linalg.lstsq(with_prior(Phi), rhs, rcond=None)[0]
    return W[:, 0], W[:, 1:] - W[:, :1]


# Independent sets: calibration, held-out saddles, final audit.
n_test = int(np.ceil(np.log(DELTA / LOOKS) / np.log(1 - EPS)))
rng_sets = np.random.default_rng(2024)
cal_env = environments(rng_sets, 40)
cal_X = rng_sets.uniform(-1, 1, (40, 1, 3)) * np.array([A_LAT / 4, 0.1, 0.2])
cal_E = reference(cal_X, *cal_env)[0][:, 0]
cal_F = features(cal_X, *cal_env)[0][:, 0]
test_env = environments(rng_sets, n_test)
audit_env = environments(rng_sets, 60)
truth = search(reference, *test_env)
audit_truth = search(reference, *audit_env)
assert truth.ok.all() and audit_truth.ok.all()


def calibrate(w, dW):
    s2 = np.mean((cal_F @ dW)**2, axis=1)
    ratio = np.mean((cal_E - cal_F @ w)**2 / s2)
    return np.sqrt((MEMBERS - 2) / MEMBERS * ratio)


def choose(C):
    """Greedy batch from calibrated covariance C, conditioned after each pick."""
    C, picks = C.copy(), []
    while len(picks) < MAX_BATCH:
        i = int(np.argmax(np.diag(C)))
        if len(picks) >= MIN_BATCH and C[i, i] < THRESH**2:
            break
        picks.append(i)
        C -= np.outer(C[:, i], C[i]) / (C[i, i] + SIG_E**2)
    return np.array(picks)


def learn(active, quota):
    rng = np.random.default_rng(11)
    Phi, y = starting_data(rng)
    first, history, where = Phi, [], []
    for look in range(LOOKS):
        w, dW = fit(Phi, y, rng)
        alpha = calibrate(w, dW)
        found = search(surrogate(w), *test_env)
        err = abs(found.barrier - truth.barrier)
        bad = ~found.ok | (err > TOL)
        pool = environments(np.random.default_rng([7, look]), 8)
        band = relax_band(surrogate(w), *pool)
        F = features(band, *pool)[0].reshape(-1, len(w))
        dev = alpha * (F @ dW)
        C = dev @ dev.T / MEMBERS
        history.append((len(y) // 4, alpha, np.sqrt(np.diag(C).max()),
                        int(bad.sum()), np.max(err[found.ok], initial=0.0)))
        if (active and not bad.any()) or (not active and look == len(quota)):
            break
        if active:
            picks = choose(C)
            quota.append(len(picks))
        else:
            picks = rng.choice(len(F), quota[look], replace=False)
        owner, X = picks // band.shape[1], band.reshape(-1, 3)[picks]
        where.extend(X[:, 0])
        new_Phi, new_y = label(X, pool[0][owner], pool[1][owner], rng)
        Phi, y = np.vstack([Phi, new_Phi]), np.concatenate([y, new_y])
    return SimpleNamespace(w=w, dW=dW, alpha=alpha, found=found, err=err, bad=bad,
                           history=history, where=np.array(where), first=first)


# Gradients against finite differences.
one_env = (test_env[0][:1], test_env[1][:1])
point, h = np.array([[[-0.4, 0.05, 0.1]]]), 1e-5
g_ref, g_feat = reference(point, *one_env)[1], features(point, *one_env)[1]
for c in range(3):
    d = h * np.eye(3)[c]
    fd = (reference(point + d, *one_env)[0] - reference(point - d, *one_env)[0]) / (2 * h)
    assert abs(fd - g_ref[..., c]).max() < 1e-6
    fd = (features(point + d, *one_env)[0] - features(point - d, *one_env)[0]) / (2 * h)
    assert abs(fd - g_feat[..., c]).max() < 1e-6

# Ideal lattice: symmetry puts the saddle at the midpoint.
ideal = (CAT[None], OXY[None])
perfect = search(reference, *ideal)
assert perfect.ok.all() and np.linalg.norm(perfect.xs) < 1e-4
E_mid = reference(np.zeros((1, 1, 3)), *ideal)[0][0, 0]
E_min = reference(perfect.xm[:, None], *ideal)[0][0, 0]
assert abs(E_mid - E_min - perfect.barrier[0]) < 1e-7

# Many independent small starts: is the first model usually inadequate?
# Its energies are compared at the true minimum and the true saddle.
rng = np.random.default_rng(99)
ends = np.stack([perfect.xm, perfect.xs], axis=1)
F_ends = features(ends, *ideal)[0][0]
start_err = []
for _ in range(200):
    w_start = fit(*starting_data(rng), rng, 1)[0]
    start_err.append(abs((F_ends[1] - F_ends[0]) @ w_start - perfect.barrier[0]))
start_err = np.array(start_err)
lucky = np.mean(start_err < TOL)
assert lucky < 0.5

# Active run and random control with equal numbers of calculations.
quota = []
run = learn(True, quota)
assert run.history[0][3] > 0
assert not run.bad.any()
control = learn(False, quota)

# Large committee against posterior variance; variance update against a refit.
rng = np.random.default_rng(5)
probe = np.array([[[0.0, 0, 0], [-0.6, 0, 0]]])
f1, f2 = features(probe, *ideal)[0][0]
R = np.linalg.qr(with_prior(run.first), mode='r')
v1, v2 = np.linalg.solve(R.T, f1), np.linalg.solve(R.T, f2)
big = fit(run.first, np.zeros(len(run.first)), rng, 20000)[1]
committee_ratio = np.mean((f1 @ big)**2) / (v1 @ v1)
assert abs(committee_ratio - 1) < 0.05   # sampling error is about 0.01
R_new = np.linalg.qr(with_prior(np.vstack([run.first, f2 / SIG_E])), mode='r')
refit = np.sum(np.linalg.solve(R_new.T, f1)**2)
updated = v1 @ v1 - (v1 @ v2)**2 / (v2 @ v2 + SIG_E**2)
assert abs(refit / updated - 1) < 1e-5

# Calibration factor recovered from simulated committees of known scale.
true_alpha = 1.7
s2 = np.mean(rng.normal(size=(100000, MEMBERS))**2, axis=1)
ratio = np.mean((true_alpha * rng.normal(size=100000))**2 / s2)
alpha_sim = np.sqrt((MEMBERS - 2) / MEMBERS * ratio)
assert abs(alpha_sim / true_alpha - 1) < 0.02

# Stationary-value formula: its remainder must fall as the cube of the strength.
wave = np.array([2.0, 0.5, 0.7])


def disturbed(strength):
    def potential(X, cat, oxy):
        E, g = reference(X, cat, oxy)
        phase = X @ wave + 0.8
        return (E + strength * np.sin(phase),
                g + strength * np.cos(phase)[..., None] * wave)
    return potential


x0, e0, h0, ok0 = follow(reference, truth.xs[:1], *one_env, 1)
remainder = []
for strength in (0.04, 0.02):
    e1, ok1 = follow(disturbed(strength), x0, *one_env, 1)[1::2]
    assert ok0.all() and ok1.all()
    phase = x0[0] @ wave + 0.8
    gv = strength * np.cos(phase) * wave
    second = -0.5 * gv @ np.linalg.solve(h0[0], gv)
    remainder.append(abs(e1[0] - e0[0] - strength * np.sin(phase) - second))
cubic_ratio = remainder[0] / remainder[1]
assert cubic_ratio > 5

# Stop rule: bad models with failure fraction EPS, looked at LOOKS times.
n_naive = int(np.ceil(np.log(DELTA) / np.log(1 - EPS)))
false_pass = np.mean((rng.binomial(n_test, EPS, (40000, LOOKS)) == 0).any(1))
false_naive = np.mean((rng.binomial(n_naive, EPS, (40000, LOOKS)) == 0).any(1))
assert false_pass < DELTA < false_naive

# One reference energy and gradient at each surrogate stationary point.
found = run.found


def one_shot(X, H):
    E, g = reference(X[:, None], *test_env)
    g = g[:, 0]
    return E[:, 0] - 0.5 * np.einsum('ni,ni->n', g, np.linalg.solve(H, g[..., None])[..., 0])


shot = one_shot(found.xs, found.hs) - one_shot(found.xm, found.hm)
rms_raw = np.sqrt(np.mean(run.err**2))
rms_shot = np.sqrt(np.mean((shot - truth.barrier)**2))
assert rms_shot < rms_raw
dF = (features(found.xs[:, None], *test_env)[0]
      - features(found.xm[:, None], *test_env)[0])[:, 0]
s_bar = run.alpha * np.sqrt(np.mean((dF @ run.dW)**2, axis=1))
coverage = np.mean(run.err < 2 * s_bar)

# Fresh audit, never seen by training, calibration or stopping.
audit = search(surrogate(run.w), *audit_env)
audit_err = abs(audit.barrier - audit_truth.barrier)
audit_bad = int((~audit.ok | (audit_err > TOL)).sum())
assert audit_bad / len(audit_err) <= EPS

# Sizes of neglected effects.
T, SPRING, FIELD = 673.0, 15.0, 1.0   # K, eV/A^2, MV/cm
kT = k_J * T / q_e


def pliant(x_start, pinned):
    """Energy after neighbours on springs respond to the migrating oxygen."""
    nc = len(CAT)

    def fun(z):
        d = z.reshape(-1, 3)
        E, fm, fo = reference(d[None, :1], (CAT + d[1:nc + 1])[None],
                              (OXY + d[nc + 1:])[None], split=True)
        f = np.concatenate([fm[0, 0], fo[0, 0]])
        head = np.zeros(3) if pinned else f.sum(0)
        grad = np.vstack([head, -f + SPRING * d[1:]])
        return E[0, 0] + 0.5 * SPRING * np.sum(d[1:]**2), grad.ravel()
    z = np.zeros((1 + nc + len(OXY), 3))
    z[0] = x_start
    return minimize(fun, z.ravel(), jac=True, method='L-BFGS-B',
                    options={'maxiter': 500}).fun


soft_barrier = pliant(np.zeros(3), True) - pliant(perfect.xm[0], False)
lam_s, lam_m = np.linalg.eigvalsh(perfect.hs[0]), np.linalg.eigvalsh(perfect.hm[0])
quantum = lambda lam: hbar * np.sqrt(abs(lam) * q_e * 1e20 / (16 * atomic_mass)) / q_e
zero_point = 0.5 * (quantum(lam_s[1:]).sum() - quantum(lam_m).sum())
wigner = 1 + (quantum(lam_s[0]) / kT)**2 / 24
arm = abs(perfect.xm[0, 0])
field_shift = 2 * FIELD * 1e8 * arm * 1e-10

print(f"lattice constant {A_LAT} A, disorder {DISORDER} A per axis")
print(f"neighbours: {len(CAT)} cations, {len(OXY)} oxygens; weights {len(run.w)}")
print(f"Morse: depth {MORSE_D} eV, rate {MORSE_A} 1/A, length {MORSE_R} A")
print(f"O-O: {REP_E} eV at {REP_R} A, decay {REP_L} A")
print(f"many-body: {EMBED} eV, decay {EMBED_L} A")
print(f"noise: {SIG_E} eV, {SIG_F} eV/A; prior width {PRIOR} eV")
print(f"members {MEMBERS}; tolerance {TOL} eV; selection threshold {THRESH} eV")
print(f"start: {N_START} calculations, spread {SPREAD} A; "
      f"batch {MIN_BATCH} to {MAX_BATCH}")
print(f"200 starts: median barrier error {np.median(start_err):.3f} eV, "
      f"within tolerance {lucky:.3f} (fraction)")
print(f"eps {EPS}, delta {DELTA}, looks {LOOKS}: held-out saddles {n_test}")
print(f"calibration energies {len(cal_E)}; audit saddles {len(audit_err)}")
print(f"ideal barrier {perfect.barrier[0]:.4f} eV; minimum at x = {perfect.xm[0, 0]:.3f} A")
print(f"ideal saddle curvatures {np.round(lam_s, 2)} eV/A^2")
print(f"held-out barriers: mean {truth.barrier.mean():.3f} eV, "
      f"range {truth.barrier.min():.3f} to {truth.barrier.max():.3f} eV")
print("active: calcs, alpha, peak alpha*s (eV), failures, worst found error (eV)")
for row in run.history:
    print("  %3d  %7.3f  %9.4f  %3d  %9.4f" % row)
print("random control: same columns")
for row in control.history:
    print("  %3d  %7.3f  %9.4f  %3d  %9.4f" % row)
print(f"active images with |x| < 0.5 A: {np.mean(abs(run.where) < 0.5):.2f} (fraction)")
print(f"accepted model: rms barrier error {1e3 * rms_raw:.3f} meV")
print(f"one-shot corrected rms error {1e3 * rms_shot:.5f} meV")
print(f"held-out errors within 2 alpha*s: {coverage:.2f} (fraction)")
print(f"audit failures {audit_bad} of {len(audit_err)}; "
      f"worst found error {1e3 * np.max(audit_err[audit.ok], initial=0.0):.2f} meV")
print(f"committee/posterior variance ratio {committee_ratio:.4f}")
print(f"variance at midpoint: before {v1 @ v1:.4e}, after {updated:.4e} eV^2")
print(f"simulated alpha {alpha_sim:.3f}, true {true_alpha}")
print(f"remainder ratio on halving the disturbance {cubic_ratio:.2f}")
print(f"false acceptance: {false_pass:.4f} with n = {n_test}")
print(f"false acceptance: {false_naive:.4f} with one-look n = {n_naive}")
print(f"temperature {T:.0f} K, kT {kT:.4f} eV")
print(f"rate factor of the tolerance {np.exp(TOL / kT):.3f}")
print(f"barrier with neighbours on {SPRING:.0f} eV/A^2 springs {soft_barrier:.3f} eV")
print(f"zero-point change of barrier {zero_point:.4f} eV")
print(f"leading tunnelling factor {wigner:.4f}")
print(f"barrier shift at {FIELD:.0f} MV/cm, charge 2e: {field_shift:.4f} eV")
print("no test failed")
```

Printed output:

```
lattice constant 5.1 A, disorder 0.015 A per axis
neighbours: 24 cations, 42 oxygens; weights 18
Morse: depth 3.0 eV, rate 1.6 1/A, length 2.0 A
O-O: 0.5 eV at 2.85 A, decay 0.35 A
many-body: 0.5 eV, decay 0.5 A
noise: 0.002 eV, 0.02 eV/A; prior width 5.0 eV
members 16; tolerance 0.02 eV; selection threshold 0.005 eV
start: 3 calculations, spread 0.05 A; batch 2 to 5
200 starts: median barrier error 0.112 eV, within tolerance 0.080 (fraction)
eps 0.1, delta 0.05, looks 8: held-out saddles 49
calibration energies 40; audit saddles 60
ideal barrier 0.8822 eV; minimum at x = -0.903 A
ideal saddle curvatures [-5.16  3.55 83.8 ] eV/A^2
held-out barriers: mean 0.898 eV, range 0.586 to 1.222 eV
active: calcs, alpha, peak alpha*s (eV), failures, worst found error (eV)
    3    0.446     0.1981   48     0.2039
    7    1.056     0.0080    0     0.0093
random control: same columns
    3    0.446     0.1981   48     0.2039
    7    0.645     0.0089    0     0.0085
active images with |x| < 0.5 A: 0.75 (fraction)
accepted model: rms barrier error 4.356 meV
one-shot corrected rms error 0.00084 meV
held-out errors within 2 alpha*s: 0.96 (fraction)
audit failures 0 of 60; worst found error 9.09 meV
committee/posterior variance ratio 1.0096
variance at midpoint: before 1.3977e-01, after 3.1084e-03 eV^2
simulated alpha 1.704, true 1.7
remainder ratio on halving the disturbance 7.90
false acceptance: 0.0442 with n = 49
false acceptance: 0.3203 with one-look n = 29
temperature 673 K, kT 0.0580 eV
rate factor of the tolerance 1.412
barrier with neighbours on 15 eV/A^2 springs 1.124 eV
zero-point change of barrier -0.0144 eV
leading tunnelling factor 1.0167
barrier shift at 1 MV/cm, charge 2e: 0.0181 eV
no test failed
```
